# Correcting the pressure of charged periodic cells for the potential zero: a program that tests the result

```python
# Pressure of a charged periodic cell (Hartree atomic units, eta = d ln Omega).
# q = Z - N net charge, v electron potential energy, Omega cell volume.
# (a) A convention shift v -> v + c(Omega) gives dE = -q c, dP = q dc/dOmega.
# (b) For electron exchange with unstrained crystal:
#     Omega dP_abs/dq = Omega dP_conv/dq + (a_abs - a_conv) - d vfar/d eta,
#     a_abs - a_conv = slope of strained/unstrained lineup = -4 pi Q3/(6 A a) (conv I),
#     Q3 = third moment of the charge induced by moving one plane, vfar = alignment,
#     vfar ~ 1/M for M atoms up to an exponentially small error of k = 0 sampling,
#     which comes from overlap of the defect state with its periodic images.
# Conv I: mean electrostatic potential zero. Conv II: mean total local potential zero.
# Models: 3D Ewald sums; self-consistent Hartree layered insulator (sheets of area A).
import itertools
import numpy as np
from scipy.linalg import eigh, circulant
from scipy.special import erf, erfc
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
EV = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0]
GPA = pc['Hartree energy'][0] / BOHR**3 / 1e9
ANG3 = (BOHR * 1e10)**3
pi = np.pi
def show(label, val, unit): print(f"{label} = {val:.6f} {unit}")

# ---------- 3D: point-ion versus Gaussian-ion convention ----------
m = np.arange(-9, 10)
nn = np.sqrt(m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2).ravel()
nn = nn[nn > 0]
s_el, s_ion = 1.0, 0.8
def ewald(L, k):
    R, G2, Om = nn * L, (2 * pi * nn / L)**2, L**3
    return (0.5 * np.sum(erfc(k * R) / R) + 2 * pi / Om * np.sum(np.exp(-G2 / (4 * k * k)) / G2)
            - k / np.sqrt(pi) - pi / (2 * k * k * Om))
def e_point(L, Z, N):
    G2, Om = (2 * pi * nn / L)**2, L**3
    return (Z * Z * ewald(L, 0.5) - Z * N * 4 * pi / Om * np.sum(np.exp(-G2 * s_el**2 / 2) / G2)
            + N * N * 2 * pi / Om * np.sum(np.exp(-G2 * s_el**2) / G2))
def e_gauss(L, Z, N):  # smooth charges in G space, short-range remainders in real space
    R, G2, Om = nn * L, (2 * pi * nn / L)**2, L**3
    w = np.hypot(s_el, s_ion)
    rho = Z * np.exp(-G2 * s_ion**2 / 2) - N * np.exp(-G2 * s_el**2 / 2)
    ei = np.sum((erf(R / (2**.5 * s_el)) - erf(R / (2**.5 * w))) / R) + np.sqrt(2 / pi) * (1 / s_el - 1 / w)
    return (2 * pi / Om * np.sum(rho**2 / G2) - Z * Z / (2 * np.sqrt(pi) * s_ion)
            + 0.5 * Z * Z * np.sum(erfc(R / (2 * s_ion)) / R) - Z * N * ei)
def omega_p(fun, L, h=1e-4):
    return -(fun(L * (1 + h)**(1 / 3)) - fun(L * (1 - h)**(1 / 3))) / (2 * h)
L3, Z3 = 6.0, 4.0
c3 = -2 * pi * Z3 * s_ion**2 / L3**3
for N3 in (4.0, 5.0, 3.0):
    dE = e_gauss(L3, Z3, N3) - e_point(L3, Z3, N3)
    dP = omega_p(lambda L: e_gauss(L, Z3, N3), L3) - omega_p(lambda L: e_point(L, Z3, N3), L3)
    assert abs(dE + (Z3 - N3) * c3) < 1e-10 and abs(dP + (Z3 - N3) * c3) < 1e-7
assert abs(ewald(L3, 0.5) - ewald(L3, 0.8)) < 1e-11
for L in (6.0, 9.0):
    assert abs(omega_p(lambda x: ewald(x, 0.5), L) - ewald(L, 0.4) / 3) < 1e-7
print(f"3D: L={L3} bohr, Z={Z3}, N={N3}, widths ion {s_ion}, electron {s_el} bohr")
show("3D c (Gaussian - point)", c3, "Ha")
show("3D E point", e_point(L3, Z3, N3), "Ha")
show("3D E Gaussian", e_gauss(L3, Z3, N3), "Ha")
show("3D P Gaussian - P point", dP / L3**3 * GPA, "GPa")
show("3D Madelung constant", -2 * L3 * ewald(L3, 0.5), "")

# ---------- cubic anisotropy of the longitudinal octupole ----------
T = np.random.default_rng(1).normal(size=(3, 3, 3, 3))
T = sum(T.transpose((0,) + p) for p in itertools.permutations((1, 2, 3))) / 6
Q = np.zeros_like(T)
for p in itertools.permutations(range(3)):
    for sg in itertools.product((1, -1), repeat=3):
        R = np.eye(3)[list(p)] * np.array(sg)[:, None]
        Q += np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, T, optimize=True) / 48
for d in ([1, 0, 0], [1, 1, 1], [1, 2, 3]):
    u = np.array(d) / np.linalg.norm(d)
    s4 = np.sum(u**4)
    assert abs(np.einsum('abcd,a,b,c,d', Q, u, u, u, u)
               - Q[0, 0, 0, 0] * s4 - 3 * Q[0, 0, 1, 1] * (1 - s4)) < 1e-12

# ---------- layered Hartree insulator ----------
A, a, sig, sw, K = 25.0, 4.0, 0.5, 0.7, 0.05
ZH, VH, ZD, VD = 2.0, 1.5, 1.0, 1.0
MSL = 12  # atoms in each region of the superlattice
def solve(pos, L, defects, occ, conv, split=False):
    n_at = len(pos); N = 12 * n_at; dx = L / N; x = np.arange(N) * dx
    Z = np.full(n_at, ZH); V = np.full(n_at, VH)
    Z[defects] = ZD; V[defects] = VD
    d = (x[:, None] - pos[None, :] + L / 2) % L - L / 2
    G = 2 * pi * np.fft.fftfreq(N, dx)
    kin = circulant(np.fft.ifft(G**2 / 2).real)
    ker = np.zeros(N); ker[1:] = 4 * pi / (A * G[1:]**2)
    pot = lambda r: -np.fft.ifft(ker * np.fft.fft(r)).real
    ion = np.exp(-d**2 / (2 * sig**2)) @ Z / (sig * np.sqrt(2 * pi))
    vsr = -np.exp(-d**2 / (2 * sw**2)) @ V
    shift = vsr.mean() if conv == 2 else 0.0
    occ = np.array(occ, float)
    n = np.exp(-d**2 / (2 * 0.7**2)) @ Z
    n *= occ.sum() / (n.sum() * dx)
    mask = (np.abs(d[:, 0]) < L / 4) * 1.0
    X, F = [], []
    for it in range(200):
        w, c = eigh(kin + np.diag(pot(ion - n) + vsr - shift), subset_by_index=[0, len(occ)])
        c = c[:, :len(occ)].copy()
        if split:  # order the two gap states: far from atom 0, then at atom 0
            pair = c[:, -2:]
            c[:, -2:] = pair @ np.linalg.eigh(pair.T @ (mask[:, None] * pair))[1]
        nout = c**2 @ occ / dx
        f = nout - n
        if np.abs(f).max() < 1e-11: break
        X.append(n); F.append(f); X, F = X[-7:], F[-7:]
        n = n + 0.7 * f
        if len(X) > 1:
            dX, dF = np.diff(X, axis=0).T, np.diff(F, axis=0).T
            n = n - (dX + 0.7 * dF) @ np.linalg.lstsq(dF, f, rcond=1e-10)[0]
    assert np.abs(f).max() < 1e-11
    rho = ion - nout; ves = pot(rho)
    E = (np.sum(c * (kin @ c), axis=0) @ occ + dx * nout @ (vsr - shift)
         + Z.sum() * shift - 0.5 * dx * rho @ ves)
    avg = lambda v, x0, per: np.sum(np.fft.fft(v) / N * np.exp(1j * G * x0) * np.sinc(G * per / (2 * pi))).real
    v = {1: ves, 2: ves + vsr - vsr.mean()}  # the potential whose mean each convention zeroes
    return dict(E=E, w=w, rho=rho, x=x, v=v, avg=avg)
def cell(M, eta, q, conv, defect):
    top = (1.0 if defect else 2.0) - q
    return solve(np.arange(M) * a * (1 + eta), M * a * (1 + eta), [0] if defect else [],
                 [2.0] * (M - 1) + [top], conv)
def superlattice(eta, delta=None, M=MSL):  # strained bonds around atom 0, unstrained around atom M
    b = np.full(2 * M, a); b[:M // 2] *= 1 + eta; b[-(M // 2):] *= 1 + eta
    pos = np.concatenate([[0.0], np.cumsum(b)[:-1]])
    if delta is None: return solve(pos, b.sum(), [], [2.0] * (2 * M), 1), pos[M]
    return solve(pos, b.sum(), [0, M], [2.0] * (2 * M - 2) + [1 + delta, 1 - delta], 1, True)['E']
h, dq, cs, nm = 2e-3, 2e-3, (1, 2), {1: "I", 2: "II"}
slope = lambda fun: (fun(h) - fun(-h)) / (2 * h)
print(f"1D: A={A} bohr^2, a={a}, sigma={sig}, well width={sw} bohr, K={K} Ha/bohr^2")
print(f"1D: host Z={ZH}, V={VH} Ha; defect Z={ZD}, V={VD} Ha; steps eta={h}, q={dq}")
print(f"1D: superlattice of {MSL}+{MSL} atoms")
b0, d0 = cell(8, 0, 0, 1, False), cell(8, 0, 0, 1, True)
assert d0['w'][6] + 0.1 < d0['w'][7] < d0['w'][8] - 0.1
show("bulk VBM (I)", b0['w'][7], "Ha"); show("bulk CBM (I)", b0['w'][8], "Ha")
show("defect level, 8 atoms (I)", d0['w'][7], "Ha")
c_bulk = -VH * sw * np.sqrt(2 * pi) / a
c_def = -(7 * VH + VD) * sw * np.sqrt(2 * pi) / (8 * a)
show("c (I - II) bulk", c_bulk, "Ha"); show("c (I - II) defect cell 8", c_def, "Ha")
for q in (0.0, 0.05):
    dOP = -slope(lambda e: cell(8, e, q, 1, True)['E']) + slope(lambda e: cell(8, e, q, 2, True)['E'])
    assert abs(dOP + q * c_def) < 1e-6
show("Omega(P_I - P_II), q=0.05, 8 atoms", dOP, "Ha")
show("P_I - P_II, q=0.05, 8 atoms", dOP / (8 * a * A) * GPA, "GPa")
a_conv, lineup = {}, {}
sl = {e: superlattice(e) for e in (h, -h)}
for c in cs:
    janak = -(cell(8, 0, dq, c, True)['E'] - cell(8, 0, -dq, c, True)['E']) / (2 * dq)
    assert abs(janak - cell(8, 0, 0, c, True)['w'][7]) < 1e-5
    a_conv[c] = slope(lambda e: cell(8, e, 0, c, False)['w'][7])
    op = [-slope(lambda e: cell(8, e, k * dq, c, False)['E']) for k in range(3)]
    hole = (-3 * op[0] + 4 * op[1] - op[2]) / (2 * dq)
    assert abs(hole - a_conv[c]) < 1e-4
    lineup[c] = slope(lambda e: sl[e][0]['avg'](sl[e][0]['v'][c], 0.0, a * (1 + e))
                      - sl[e][0]['avg'](sl[e][0]['v'][c], sl[e][1], a))
    show(f"a_conv VBM ({nm[c]})", a_conv[c], "Ha")
    show(f"Omega dP/dq bulk hole ({nm[c]})", hole, "Ha")
    show(f"lineup slope ({nm[c]})", lineup[c], "Ha")
assert abs(a_conv[1] - a_conv[2] + c_bulk) < 1e-5
a_abs = a_conv[1] + lineup[1]
assert abs(a_abs - a_conv[2] - lineup[2]) < 1e-5
show("a_abs VBM", a_abs, "Ha"); show("a_abs VBM", a_abs * EV, "eV")
def moved(u):
    p = np.arange(16) * a; p[8] += u
    return solve(p, 16 * a, [], [2.0] * 16, 1)
up, dn = moved(5e-3), moved(-5e-3)
fx, xr = (up['rho'] - dn['rho']) / 1e-2, up['x'] - 8 * a
Q1, Q3 = np.sum(xr * fx) * a / 12, np.sum(xr**3 * fx) * a / 12
assert abs(Q1) < 1e-5 and abs(-4 * pi * Q3 / (6 * A * a) - lineup[1]) < 1e-4
show("Q3", Q3, "e bohr^2"); show("-4 pi Q3/(6 A a)", -4 * pi * Q3 / (6 * A * a), "Ha")
mixed = lambda fun: -(slope(lambda e: fun(e, dq)) - slope(lambda e: fun(e, -dq))) / (2 * dq)
direct = mixed(superlattice)
raw, far = {}, {}
for M in (8, 12, 16, 24):
    ref = {e: cell(M, e, 0, 1, True) for e in (h, -h)}
    for c in cs:
        far[M, c] = slope(lambda e: ref[e]['avg'](ref[e]['v'][c], M / 2 * a * (1 + e), a * (1 + e)))
    print(f"M={M}: M dvfar/deta = {M * far[M, 1]:.6f} (I), {M * far[M, 2]:.6f} (II) Ha")
for c in cs:  # 1/M law once overlap between defect images (sampled at k = 0 only) is negligible; fast decay of the overlap term
    assert abs(far[16, c] - 1.5 * far[24, c]) < 1e-5
    assert abs(12 * far[12, c] - 24 * far[24, c]) < 0.2 * abs(8 * far[8, c] - 24 * far[24, c])
for M in (8, 16):
    for c in cs:
        raw[M, c] = mixed(lambda e, q: cell(M, e, q, c, True)['E'])
        corr = raw[M, c] + lineup[c] - far[M, c]
        assert abs(corr - direct) < 1e-4 and abs(raw[M, c] - direct) > 1e-3
        print(f"M={M} ({nm[c]}): Omega dP/dq={raw[M, c]:.6f}, dvfar/deta={far[M, c]:.6f}, corrected={corr:.6f} Ha")
neutral = [raw[8, c] - far[8, c] - a_conv[c] for c in cs]
assert abs(neutral[0] - neutral[1]) < 1e-5
show("neutral superlattice -d2E/(d delta d eta)", direct, "Ha")
show("neutral superlattice -d2E/(d delta d eta)", direct * EV, "eV")
show("neutral combination (defect+ and VBM electron)", neutral[0], "Ha")
t = np.array([-2., -1, 0, 1, 2]); Om = 8 * a * A
poly = lambda q, c: np.poly1d(np.polyfit(t, [cell(8, k * h, q, c, True)['E'] + 4 * K * (a * k * h)**2 for k in t], 4))
for c in cs:
    p0 = poly(0.0, c)
    B = p0.deriv(2)(0) / h**2 / Om
    eq = lambda q: h * brentq(poly(q, c).deriv() - p0.deriv()(0), -3, 3)
    dV = Om * (eq(0.01) - eq(-0.01)) / 0.02
    assert B > 0 and abs(dV - raw[8, c] / B) < 1e-3 * abs(dV) + 1e-3
    print(f"relaxation volume per e (homogeneous strain only), M=8 ({nm[c]}): relaxed {dV:.4f}, linear {raw[8, c] / B:.4f} bohr^3")
    show(f"dP/dq, M=8 ({nm[c]})", raw[8, c] / Om * GPA, "GPa/e")
show("Omega, M=8", Om, "bohr^3")
show("P0 neutral defect cell", -p0.deriv()(0) / h / Om * GPA, "GPa")
show("B", B, "Ha/bohr^3"); show("B", B * GPA, "GPa")
show("dP_abs/dq, M=8", direct / Om * GPA, "GPa/e")
show("absolute relaxation volume per e (homogeneous strain only)", direct / B, "bohr^3")
show("absolute relaxation volume per e (homogeneous strain only)", direct / B * ANG3, "Angstrom^3")
print("every check passed")
```

It prints:

```
3D: L=6.0 bohr, Z=4.0, N=3.0, widths ion 0.8, electron 1.0 bohr
3D c (Gaussian - point) = -0.074467 Ha
3D E point = -7.359569 Ha
3D E Gaussian = -7.285102 Ha
3D P Gaussian - P point = 10.143083 GPa
3D Madelung constant = 2.837297 
1D: A=25.0 bohr^2, a=4.0, sigma=0.5, well width=0.7 bohr, K=0.05 Ha/bohr^2
1D: host Z=2.0, V=1.5 Ha; defect Z=1.0, V=1.0 Ha; steps eta=0.002, q=0.002
1D: superlattice of 12+12 atoms
bulk VBM (I) = -0.794873 Ha
bulk CBM (I) = -0.020674 Ha
defect level, 8 atoms (I) = -0.479087 Ha
c (I - II) bulk = -0.657990 Ha
c (I - II) defect cell 8 = -0.630574 Ha
Omega(P_I - P_II), q=0.05, 8 atoms = 0.031529 Ha
P_I - P_II, q=0.05, 8 atoms = 1.159512 GPa
a_conv VBM (I) = -0.254246 Ha
Omega dP/dq bulk hole (I) = -0.254246 Ha
lineup slope (I) = 0.040628 Ha
a_conv VBM (II) = -0.912239 Ha
Omega dP/dq bulk hole (II) = -0.912239 Ha
lineup slope (II) = 0.698620 Ha
a_abs VBM = -0.213619 Ha
a_abs VBM = -5.812856 eV
Q3 = -1.939809 e bohr^2
-4 pi Q3/(6 A a) = 0.040627 Ha
M=8: M dvfar/deta = 0.050721 (I), 0.270052 (II) Ha
M=12: M dvfar/deta = 0.050606 (I), 0.269937 (II) Ha
M=16: M dvfar/deta = 0.050606 (I), 0.269937 (II) Ha
M=24: M dvfar/deta = 0.050606 (I), 0.269937 (II) Ha
M=8 (I): Omega dP/dq=-0.082340, dvfar/deta=0.006340, corrected=-0.048052 Ha
M=8 (II): Omega dP/dq=-0.712916, dvfar/deta=0.033756, corrected=-0.048052 Ha
M=16 (I): Omega dP/dq=-0.085476, dvfar/deta=0.003163, corrected=-0.048011 Ha
M=16 (II): Omega dP/dq=-0.729760, dvfar/deta=0.016871, corrected=-0.048011 Ha
neutral superlattice -d2E/(d delta d eta) = -0.048011 Ha
neutral superlattice -d2E/(d delta d eta) = -1.306447 eV
neutral combination (defect+ and VBM electron) = 0.165566 Ha
relaxation volume per e (homogeneous strain only), M=8 (I): relaxed -12.7722, linear -12.7691 bohr^3
dP/dq, M=8 (I) = -3.028160 GPa/e
relaxation volume per e (homogeneous strain only), M=8 (II): relaxed -110.5765, linear -110.5575 bohr^3
dP/dq, M=8 (II) = -26.218400 GPa/e
Omega, M=8 = 800.000000 bohr^3
P0 neutral defect cell = -3.347460 GPa
B = 0.006448 Ha/bohr^3
B = 189.717752 GPa
dP_abs/dq, M=8 = -1.765667 GPa/e
absolute relaxation volume per e (homogeneous strain only) = -7.445448 bohr^3
absolute relaxation volume per e (homogeneous strain only) = -1.103302 Angstrom^3
every check passed
```
